# Hyperfine and magnetic opening of the $^3P_0\to{}^1S_0$ line: verification in Python

```python
# Result under test: in the model ns2 + nsnp (triplet energy ET, singlet ET+D, spin-orbit zeta,
# singlet-triplet spin-orbit factor lam) the one-photon decay 3P0 -> 1S0 vanishes; with
# V = muB (L+gs S).B + I.[a_s s1 + a_p (l + 3 r(r.s2) - s2)] the lowest-order electric-dipole rate of nuclear sublevel m is
# Gamma = (4 alpha^3 w0^3/3) d0^2 [eh^2 I(I+1) + 2 eh eB m + eB^2],  d0 = sqrt(2/3) R,
# e = (sqrt2 lam vT + vS)/(D + zeta(1-lam^2)); vT, vS = elements of V from 3P0 to pure 3P1, 1P1.
# R = radial dipole integral, theta = 3P1/1P1 mixing angle, Da, Db = gaps above 3P0. Energies: cm^-1.
import numpy as np
import scipy.constants as sc
from scipy.integrate import quad
pc = sc.physical_constants
alpha, gs = sc.alpha, -pc['electron g factor'][0]
a0, tau = pc['Bohr radius'][0], pc['atomic unit of time'][0]
Eh = pc['hartree-inverse meter relationship'][0]/100
muB_SI = pc['Bohr magneton'][0]
muB = muB_SI/(sc.h*sc.c*100)
s2, s3, s6 = np.sqrt(2), np.sqrt(3), np.sqrt(6)
ET, D, zeta, R, a_s, a_p, I0, B0 = 20000., 10000., 400., 3., 0.06, 0.003, 0.5, 1e-3

def spin(I):
    m = np.arange(I, -I-1e-9, -1)
    up = np.diag(np.sqrt(I*(I+1)-m[1:]*(m[1:]+1)), 1).astype(complex)
    return [(up+up.T)/2, (up-up.T)/2j, np.diag(m).astype(complex)]
def sphere(nt, nf):
    x, w = np.polynomial.legendre.leggauss(nt)
    c, f = np.meshgrid(x, 2*np.pi*(np.arange(nf)+0.3)/nf, indexing='ij')
    c, f = c.ravel(), f.ravel(); s = np.sqrt(1-c*c)
    n = np.stack([s*np.cos(f), s*np.sin(f), c], 1)
    e1 = np.stack([c*np.cos(f), c*np.sin(f), -s], 1)
    e2 = np.stack([-np.sin(f), np.cos(f), 0*f], 1)
    return n, e1, e2, np.repeat(w, nf)*2*np.pi/nf
n, e1, e2, wq = sphere(5, 8)
eps, kdir, wmode = np.vstack([e1, e2]), np.vstack([n, n]), np.r_[wq, wq]
# one-electron orbitals s, px, py, pz; angular integrals by quadrature
Y = np.column_stack([np.ones(len(n)), s3*n])/np.sqrt(4*np.pi)
ang = lambda f: np.einsum('q,qa,qb->ab', wq*f, Y, Y)
Ps, Pp = np.diag([1., 0, 0, 0]), np.diag([0., 1, 1, 1])
l1 = []
for k in range(3):
    m_ = np.zeros((4, 4), complex); i, j = (k+1) % 3+1, (k+2) % 3+1
    m_[i, j], m_[j, i] = -1j, 1j; l1.append(m_)
assert np.allclose(l1[0]@l1[1]-l1[1]@l1[0], 1j*l1[2])
sp, I2, I8 = spin(0.5), np.eye(2), np.eye(8)
Q1 = [[Pp@(3*ang(n[:, a]*n[:, b])-(a == b)*np.eye(4))@Pp for b in range(3)] for a in range(3)]
hp1 = [np.kron(l1[k], I2)+sum(np.kron(Q1[k][a], sp[a]) for a in range(3)) for k in range(3)]
# antisymmetrized determinants: ns2, then 12 of nsnp
pairs = [(0, 1)]+[(a, b) for a in (0, 1) for b in range(2, 8)]
W = np.array([(np.kron(I8[a], I8[b])-np.kron(I8[b], I8[a]))/s2 for a, b in pairs]).T
two = lambda o: W.T@(np.kron(o, I8)+np.kron(I8, o))@W
L = [two(np.kron(l1[k], I2)) for k in range(3)]
S = [two(np.kron(np.eye(4), sp[k])) for k in range(3)]
Ss = [two(np.kron(Ps, sp[k])) for k in range(3)]
HP = [two(o) for o in hp1]
r = [R*two(np.kron(ang(n[:, k]), I2)) for k in range(3)]
so1 = sum(np.kron(l1[k], sp[k]) for k in range(3)); SO = two(so1)
Psp = np.diag([0.]+[1.]*12); PT = sum(x@x for x in S)/2; PS = Psp-PT
J = [L[k]+S[k] for k in range(3)]
jw, jv = np.linalg.eigh(sum(x@x for x in J)[1:, 1:])
jv = np.vstack([np.zeros(12), jv]); k0 = jv[:, 0]
VJ1, VJ2 = jv[:, abs(jw-2) < 1e-8], jv[:, abs(jw-6) < 1e-8]
def H0(z, lam):
    return ET*Psp+D*PS+z*(PT@SO@PT+lam*(PT@SO@PS+PS@SO@PT))
mag = lambda g: [L[k]+g*S[k] for k in range(3)]

# all multipoles: full plane-wave coupling with Gaussian orbitals, k r of order one
xa, xb = 0.7, 0.4
gx, gw = np.polynomial.hermite.hermgauss(24); sc_ = np.sqrt(xa+xb)
X = np.stack(np.meshgrid(gx, gx, gx, indexing='ij'), -1).reshape(-1, 3)/sc_
GW = np.einsum('i,j,k->ijk', gw, gw, gw).ravel()/sc_**3*(4*xa*xb/np.pi**2)**.75*2*np.sqrt(xb)
rng = np.random.default_rng(1)
for _ in range(5):
    kv = rng.normal(size=3); kv *= 1.5/np.linalg.norm(kv)
    ev = np.cross(kv, rng.normal(size=3)); ev /= np.linalg.norm(ev)
    ph = GW*np.exp(-1j*X@kv); o0, op = np.zeros((4, 4), complex), np.zeros((4, 4), complex)
    o0[0, 1:] = ph@X
    op[0, 1:] = -1j*(ph.sum()*ev-2*xb*(ph*(X@ev))@X)
    sdot = lambda v: sum(v[a]*sp[a] for a in range(3))
    row = two(np.kron(op, I2)-0.5j*gs*np.kron(o0, sdot(np.cross(kv, ev))))[0]
    assert abs(row@k0) < 1e-10
    assert np.linalg.norm(row@VJ1) > 1e-2 and np.linalg.norm(row@VJ2) > 1e-2
    assert abs(two(np.kron(o0, sdot(kv)))[0]@k0) > 1e-2

# matrix elements out of 3P0
d0 = np.sqrt(2/3)*R
T = [S[k]@k0/np.sqrt(2/3) for k in range(3)]
Sg = [s3*(2*Ss[k]-S[k])@k0 for k in range(3)]
hT = lambda x, y: (x-3*y)/s6
hS = lambda x, y: (x-2*y)/(2*s3)
vT = lambda x: (gs-1)*np.sqrt(2/3)*x
for k in range(3):
    assert np.allclose([np.vdot(T[k], T[k]), np.vdot(Sg[k], Sg[k]), np.vdot(T[k], Sg[k])], [1, 1, 0])
    assert np.allclose(mag(gs)[k]@k0, vT(1)*T[k])
    assert np.allclose((.9*Ss[k]+.4*HP[k])@k0, hT(.9, .4)*T[k]+hS(.9, .4)*Sg[k])
    assert np.allclose([abs(r[a][0]@Sg[k]) for a in range(3)], d0*np.eye(3)[k])
    assert abs(r[k][0]@T[k]) < 1e-12
    Hx = H0(zeta, .8)-(ET-zeta)*np.eye(13)
    Mx = [[np.vdot(u, Hx@v) for v in (T[k], Sg[k])] for u in (T[k], Sg[k])]
    assert np.allclose(Mx, [[zeta/2, -.8*zeta/s2], [-.8*zeta/s2, D+zeta]])
    for a in range(3):
        assert np.linalg.norm(VJ1.conj().T@two(np.kron(Q1[k][a], I2))@k0) < 1e-12
assert np.linalg.norm(VJ2.conj().T@two(np.kron(Q1[2][2], I2))@k0) > 0.1
w1, v1 = np.linalg.eigh(so1); jz = np.kron(l1[2], I2)+np.kron(np.eye(4), sp[2])
Ph = v1[:, :2]@v1[:, :2].conj().T; tr = lambda o: np.trace(Ph@o@Ph@jz).real/0.5
g12, a12 = (4-gs)/3, 8*a_p/3
assert np.isclose(tr(hp1[2])*a_p, a12) and np.isclose(tr(jz+(gs-1)*np.kron(Pp, sp[2])), g12)

def dressed(z, lam, x, As, Ap, I, m, g=gs):
    Ik = spin(I); N = len(Ik[2]); one = np.eye(N)
    H = np.kron((H0(z, lam)-(ET-z)*Psp+x*mag(g)[2])[1:, 1:], one)
    H = H+sum(np.kron((As*Ss[k]+Ap*HP[k])[1:, 1:], Ik[k]) for k in range(3))
    w, U = np.linalg.eigh(np.kron(J[2][1:, 1:], one)+np.kron(np.eye(12), Ik[2]))
    U = U[:, abs(w-m) < 1e-6]; E, C = np.linalg.eigh(U.conj().T@H@U); C = U@C
    i = np.argmax(abs(np.kron(k0[1:], one[int(round(I-m))]).conj()@C))
    return E[i], np.array([np.kron(r[a][:1, 1:], one)@C[:, i] for a in range(3)])
def mode_rate(E, d):
    w = 2*np.pi*sc.c*100*E
    return w**3*(sc.e*a0)**2/(8*np.pi**2*sc.epsilon_0*sc.hbar*sc.c**3)*np.sum(wmode[:, None]*abs(eps@d)**2)
GS = lambda E: 4*alpha**3*(E/Eh)**3/3*d0**2/tau
def etas(z, lam, x, As, Ap):
    den = D+z*(1-lam**2)
    return s2*lam*vT(x)/den, (s2*lam*hT(As, Ap)+hS(As, Ap))/den
def formula(z, lam, x, As, Ap, I, m):
    eB, eh = etas(z, lam, x, As, Ap)
    return GS(ET-z)*(eh**2*I*(I+1)+2*eh*eB*m+eB**2)
exact = lambda z, *a: mode_rate(ET-z, dressed(z, *a)[1])
for z in (100., 400., 2000.):
    for lam in (1., .8):
        for I in (0, .5, 1.5, 4.5):
            for m in np.arange(-I, I+.1):
                a = (z, lam, 1e-4, 1e-4, 1e-5, I, m)
                assert abs(exact(*a)/formula(*a)-1) < 2e-4   # next order is about V/Da
# causal controls
d2 = lambda *a, **k: np.sum(abs(dressed(*a, **k)[1])**2)
assert d2(zeta, 1, 0, 0, 0, 0, 0) < 1e-24 and d2(zeta, 0, muB, 0, 0, 0, 0) < 1e-24
assert d2(zeta, 1, muB, 0, 0, 0, 0, g=1.0) < 1e-24 and d2(zeta, 1, muB, 0, 0, 0, 0) > 1e-9
assert abs(exact(zeta, 0, 0, 1e-4, 1e-5, .5, .5)/formula(zeta, 0, 0, 1e-4, 1e-5, .5, .5)-1) < 2e-4
GBx = lambda B: exact(zeta, 1, muB*B, 0, 0, 0, 0)
GBf = lambda B: formula(zeta, 1, muB*B, 0, 0, 0, 0)
assert abs(GBx(20)/GBx(-20)-1) < 1e-8
assert abs((GBx(2)/GBf(2)-1)/(GBx(1)/GBf(1)-1)-4) < 0.04
dB = dressed(zeta, 1, muB, 0, 0, 0, 0)[1]; assert np.sum(abs(dB[:2])**2) < 1e-16*abs(dB[2, 0])**2

# worked example: separate paths through the physical 3P1 (a) and 1P1 (b)
E0 = ET-zeta; x0 = muB*B0; H = H0(zeta, 1.)
th = .5*np.arctan2(s2*zeta, D+zeta/2); c, s = np.cos(th), np.sin(th)
mean, half = (D+1.5*zeta)/2, np.hypot((D+zeta/2)/2, zeta/s2); Da, Db = mean-half, mean+half
w, U = np.linalg.eigh(H)
Ua, Ub = U[:, abs(w-E0-Da) < 1e-6], U[:, abs(w-E0-Db) < 1e-6]; assert Ua.shape[1] == Ub.shape[1] == 3
path = lambda t, u: (s*(c*t+s*u)/Da, c*(-s*t+c*u)/Db)
pB, ph_ = path(vT(x0), 0), path(hT(a_s, a_p), hS(a_s, a_p))
for V, p in ((x0*mag(gs)[2], pB), (a_s*Ss[2]+a_p*HP[2], ph_)):
    num = [r[2][0]@u@u.conj().T@V@k0/g/(r[2][0]@Sg[2]) for u, g in ((Ua, Da), (Ub, Db))]
    assert np.allclose(num, p, rtol=1e-8, atol=0)
eB, eh = s3/2*(gs-g12)*x0/D, s3/2*(a_s-a12)/D
assert np.isclose(sum(pB), eB, rtol=1e-10, atol=0) and np.isclose(sum(ph_), eh, rtol=1e-10, atol=0)
Ga, Gb = [mode_rate(E0+g, np.array([r[a][:1]@u[:, 0] for a in range(3)])) for u, g in ((Ua, Da), (Ub, Db))]
assert abs(Ga*(E0/(E0+Da))**3*(vT(x0)*c/Da)**2*(1-Da/Db)**2/GBx(B0)-1) < 1e-5
Gh, Ghx = GS(E0)*eh**2*I0*(I0+1), exact(zeta, 1, 0, a_s, a_p, I0, I0); assert abs(Ghx/Gh-1) < 2e-3
ratio = exact(zeta, 1, 0, a_s/9, a_p/9, 4.5, .5)/Ghx; assert abs(ratio/((11/9)/3)-1) < 2e-3
Bst = B0*eh*I0/eB
piamp = lambda B: abs(dressed(zeta, 1, muB*B, a_s, a_p, I0, -I0)[1][2, 1])**2
assert piamp(Bst) < 1e-5*piamp(0)
shift = -vT(muB)**2*2*(D+zeta)/(zeta*D); assert abs(dressed(zeta, 1, muB, 0, 0, 0, 0)[0]/shift-1) < 1e-4
Efield = np.sqrt(2e4/(sc.c*sc.epsilon_0)); rabi = eB*d0*sc.e*a0*Efield/sc.h
# residual channels, atomic units
assert np.isclose(muB_SI/(sc.c*sc.e*a0), alpha/2, rtol=1e-8)
w0 = E0/Eh; chi = lambda o: vT(1)*(zeta/Eh/s2)/((Da/Eh+o)*(Db/Eh+o))
G2 = 8*alpha**6/(3*np.pi)*(alpha/2)**2*d0**2/tau*w0*quad(
    lambda t: (w0*(1-t))**3*(w0*t)**3*chi(w0*t)**2/w0**6, 0, 1, epsabs=0, epsrel=1e-10)[0]*w0**6
bvec = np.cross(kdir, eps); mk = np.array([o@k0 for o in mag(gs)]).T[1:]; rg = np.array([o[0, 1:] for o in r])
A = lambda o: eps@(rg@np.linalg.solve((w0-o)*np.eye(12)-H[1:, 1:]/Eh, mk))@bvec.T
G2x = 0
for t, wt in zip(*np.polynomial.legendre.leggauss(60)):
    o1 = w0*(t+1)/2; o2 = w0-o1
    G2x += .5*wt*w0/2*(o1*o2)**3*(wmode@abs(A(o2)+A(o1).T)**2@wmode)
G2x *= alpha**6/(2*np.pi)**3*(alpha/2)**2/tau; assert abs(G2x/G2-1) < 1e-6
F = 1e5/pc['atomic unit of electric field'][0]
wF, UF = np.linalg.eigh(H/Eh+F*r[2])
assert abs(abs(np.vdot(UF[:, 0], mag(gs)[2]@UF[:, 1]))/(F*d0*chi(w0))-1) < 1e-5
GF = 4*alpha**3*w0**3/3*(alpha/2*F*d0*chi(w0))**2/tau

P = lambda a, v, u='': print(f"{a}: {v:.5g} {u}")
print(f"inputs: ET={ET:g}, D={D:g}, zeta={zeta:g}, a_s={a_s:g}, a_p={a_p:g} cm^-1; lam=1; R={R:g} a0")
print(f"inputs: I={I0:g}, B={B0*1e3:g} mT, intensity 1 W/cm^2, static field 1 kV/cm")
P("g_s", gs); P("muB", muB, "cm^-1/T"); P("E0 (3P0)", E0, "cm^-1"); P("wavelength", 1e7/E0, "nm")
P("gap Da (3P1)", Da, "cm^-1"); print(f"gap Db (1P1): {Db:.2f} cm^-1"); P("Da/Db", Da/Db)
P("theta", th, "rad"); P("sin theta", s); P("cos theta", c); P("d0", d0, "a0")
P("Gamma 3P1", Ga, "s^-1"); P("Gamma 1P1", Gb, "s^-1"); P("Gamma_Sigma(w0)", GS(E0), "s^-1")
P("muB B", x0, "cm^-1"); P("vT", vT(x0), "cm^-1"); P("g_1/2", g12); P("g_s - g_1/2", gs-g12)
P("eta_B via 3P1", pB[0]); P("eta_B via 1P1", pB[1]); P("eta_B", eB)
P("Gamma_B formula, 1 mT", GBf(B0), "s^-1"); P("Gamma_B exact, 1 mT", GBx(B0), "s^-1")
P("lifetime at 1 mT", 1/GBf(B0), "s"); P("lifetime at 1 mT", 1/GBf(B0)/sc.day, "d")
P("Gamma_B/B^2", GBf(1), "s^-1 T^-2")
P("exact/quadratic at 10 T, photon frequency kept at zero-field value", GBx(10)/GBf(10)); P("exact/quadratic at 100 T, photon frequency kept at zero-field value", GBx(100)/GBf(100))
P("quadratic Zeeman shift", shift*sc.c*100*1e-6, "Hz/mT^2")
P("light field amplitude", Efield, "V/m"); P("Rabi frequency/2pi", rabi, "Hz")
P("hT", hT(a_s, a_p), "cm^-1"); P("hS", hS(a_s, a_p), "cm^-1"); P("a_1/2", a12, "cm^-1")
P("eta_hf via 3P1", ph_[0]); P("eta_hf via 1P1", ph_[1]); P("eta_hf", eh)
P("Gamma_hf formula, I=1/2", Gh, "s^-1"); P("Gamma_hf exact, I=1/2", Ghx, "s^-1")
P("hyperfine lifetime", 1/Gh, "s"); P("exact rate ratio I=9/2 to I=1/2, same moment", ratio)
P("B* (pi line of m=-1/2 vanishes)", Bst*1e3, "mT")
for m in (I0, -I0):
    a = (zeta, 1, muB*Bst, a_s, a_p, I0, m)
    assert abs(exact(*a)/formula(*a)-1) < 2e-3
    print(f"rate at B*, m={m:+.1f}: formula {formula(*a):.5g}, exact {exact(*a):.5g} s^-1")
P("two-photon E1M1 rate", G2, "s^-1"); P("two-photon lifetime", 1/G2/sc.Julian_year, "yr")
P("chi(w0)", chi(w0), "1/Eh"); P("Stark-induced M1 rate", GF, "s^-1")
P("B giving Gamma_B = E1M1 rate", np.sqrt(G2/GBf(1))*1e6, "microT")
print("finished without a failed check")
```

Running it gives:

```
inputs: ET=20000, D=10000, zeta=400, a_s=0.06, a_p=0.003 cm^-1; lam=1; R=3 a0
inputs: I=0.5, B=1 mT, intensity 1 W/cm^2, static field 1 kV/cm
g_s: 2.0023 
muB: 0.46686 cm^-1/T
E0 (3P0): 19600 cm^-1
wavelength: 510.2 nm
gap Da (3P1): 192.16 cm^-1
gap Db (1P1): 10407.84 cm^-1
Da/Db: 0.018463 
theta: 0.027701 rad
sin theta: 0.027698 
cos theta: 0.99962 
d0: 2.4495 a0
Gamma 3P1: 72308 s^-1
Gamma 1P1: 3.2824e+08 s^-1
Gamma_Sigma(w0): 9.1535e+07 s^-1
muB B: 0.00046686 cm^-1
vT: 0.00038208 cm^-1
g_1/2: 0.66589 
g_s - g_1/2: 1.3364 
eta_B via 3P1: 5.505e-08 
eta_B via 1P1: -1.0164e-09 
eta_B: 5.4034e-08 
Gamma_B formula, 1 mT: 2.6725e-07 s^-1
Gamma_B exact, 1 mT: 2.6725e-07 s^-1
lifetime at 1 mT: 3.7418e+06 s
lifetime at 1 mT: 43.308 d
Gamma_B/B^2: 0.26725 s^-1 T^-2
exact/quadratic at 10 T, photon frequency kept at zero-field value: 0.99893 
exact/quadratic at 100 T, photon frequency kept at zero-field value: 0.90397 
quadratic Zeeman shift: -22.758 Hz/mT^2
light field amplitude: 2744.9 V/m
Rabi frequency/2pi: 4.6487 Hz
hT: 0.020821 cm^-1
hS: 0.015588 cm^-1
a_1/2: 0.008 cm^-1
eta_hf via 3P1: 3.0621e-06 
eta_hf via 1P1: 1.4412e-06 
eta_hf: 4.5033e-06 
Gamma_hf formula, I=1/2: 0.0013922 s^-1
Gamma_hf exact, I=1/2: 0.0013926 s^-1
hyperfine lifetime: 718.26 s
exact rate ratio I=9/2 to I=1/2, same moment: 0.40732 
B* (pi line of m=-1/2 vanishes): 41.671 mT
rate at B*, m=+0.5: formula 0.0027845, exact 0.0027849 s^-1
rate at B*, m=-0.5: formula 0.00092816, exact 0.00092841 s^-1
two-photon E1M1 rate: 2.2634e-11 s^-1
two-photon lifetime: 1400 yr
chi(w0): 0.085539 1/Eh
Stark-induced M1 rate: 3.372e-13 s^-1
B giving Gamma_B = E1M1 rate: 9.2028 microT
finished without a failed check
```
